# Silicon Richardson constants for (100) and (111) contacts from projected valley masses: test program

```python
"""Thermionic Richardson constants of n-type silicon contacts.

Result under test: A*/A0 = sum over six valleys of m_P/m0, where
m_P = sqrt(nx^2 my mz + ny^2 mz mx + nz^2 mx my), n is the contact normal,
mx, my, mz are the principal masses of a valley, and
A0 = 4 pi e m0 k^2/h^3 is the free-electron constant (both spins).
The (100) sum is 2 mt + 4 sqrt(ml mt); the (111) sum is
6 sqrt((mt^2 + 2 ml mt)/3), with ml, mt the longitudinal and transverse masses.
Masses are in units of m0. In the flux integrals wavevectors are in units of
sqrt(m0 k T)/hbar and energies in units of k T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import null_space
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull

e, m0, kB, h, hbar = const.e, const.m_e, const.k, const.h, const.hbar

# Rough typical inputs: nickel silicide on lightly doped n-type silicon
ml, mt = 0.92, 0.19
temperature = 300.0          # K
barrier = 0.65               # eV
donors = 1e16 * 1e6          # m^-3
mobility = 1200 * 1e-4       # m^2/Vs
eps_r = 11.7
alpha_np = 0.5               # nonparabolicity, 1/eV
kT = kB * temperature / e    # eV

n100 = np.array([1.0, 0.0, 0.0])
n111 = np.ones(3) / np.sqrt(3)


def valley_masses(ml_, mt_):
    """Principal masses of the six valleys, two on each cube axis."""
    return [np.where(np.arange(3) == axis, ml_, mt_)
            for axis in range(3) for _ in range(2)]


def projected_mass(m, n):
    return np.sqrt(n[0]**2*m[1]*m[2] + n[1]**2*m[2]*m[0] + n[2]**2*m[0]*m[1])


def outgoing_integral(m, n, gate=None, alpha=0.0):
    """Integral of v_n exp(-E) over a half-space of wavevectors.

    The default half-space is v_n > 0; gate replaces its normal.
    alpha is the nonparabolicity in units of 1/kT.
    """
    w = 1 / np.asarray(m, float)
    g = w * n if gate is None else np.array(gate, float)
    g = g / np.linalg.norm(g)
    b = null_space(g[None, :])
    x, wx = np.polynomial.legendre.leggauss(60)
    s, ws = 4.5 * (x + 1), 4.5 * wx
    step = 0.2
    t = np.arange(-45, 46) * step
    S, T1, T2 = s[:, None, None], t[None, :, None], t[None, None, :]
    q = [S * g[i] + T1 * b[i, 0] + T2 * b[i, 1] for i in range(3)]
    gamma = 0.5 * sum(w[i] * q[i]**2 for i in range(3))
    root = np.sqrt(1 + 4 * alpha * gamma)
    energy = 2 * gamma / (1 + root)
    velocity = sum(n[i] * w[i] * q[i] for i in range(3)) / root
    return np.sum(ws[:, None, None] * velocity * np.exp(-energy)) * step**2


# Free-electron constant: flux definition against closed formula
A0 = 4 * np.pi * e * m0 * kB**2 / h**3
flux_unit = 2 * e * m0 * kB**2 / ((2 * np.pi)**3 * hbar**3)
assert abs(flux_unit * outgoing_integral(np.ones(3), n111) / A0 - 1) < 1e-7

# Single ellipsoid with three unequal masses and a general normal
m_gen = np.array([0.3, 0.5, 0.9])
n_gen = np.array([1.0, 2.0, -2.0]) / 3
assert abs(flux_unit * outgoing_integral(m_gen, n_gen)
           / (A0 * projected_mass(m_gen, n_gen)) - 1) < 1e-7

# Silicon sums: closed formulas against flux quadrature over all valleys
valleys = valley_masses(ml, mt)
sum100 = 2 * mt + 4 * np.sqrt(ml * mt)
sum111 = 6 * np.sqrt((mt**2 + 2 * ml * mt) / 3)
for n, closed in ((n100, sum100), (n111, sum111)):
    by_flux = flux_unit * sum(outgoing_integral(m, n) for m in valleys)
    assert abs(by_flux / (A0 * closed) - 1) < 1e-7

# Shadow area of the surface E = kT is 2 pi m_P (finite point set: 1e-3)
theta = (np.arange(300) + 0.5) * np.pi / 300
phi = np.arange(600) * 2 * np.pi / 600
TH, PH = np.meshgrid(theta, phi, indexing="ij")
sphere = np.column_stack([(np.sin(TH) * np.cos(PH)).ravel(),
                          (np.sin(TH) * np.sin(PH)).ravel(),
                          np.cos(TH).ravel()])
for m, n in [(v, d) for v in valleys[::2] for d in (n100, n111)] + [(m_gen, n_gen)]:
    shadow = (sphere * np.sqrt(2 * m)) @ null_space(n[None, :])
    area = ConvexHull(shadow).volume
    assert abs(area / (2 * np.pi * projected_mass(m, n)) - 1) < 1e-3

# (100) is the smallest and (111) the largest sum over all faces
rng = np.random.default_rng(4)
for d in rng.normal(size=(3000, 3)):
    total = sum(projected_mass(m, d / np.linalg.norm(d)) for m in valleys)
    assert sum100 - 1e-12 <= total <= sum111 + 1e-12

# Wrong half-space k_n > 0 yields the central cross-section instead
section111 = sum(np.sqrt(np.prod(m) / np.sum(n111**2 * m)) for m in valleys)
section_flux = sum(outgoing_integral(m, n111, gate=n111) for m in valleys)
assert abs(section_flux / (2 * np.pi * section111) - 1) < 1e-7
assert section111 < 0.9 * sum111

A100, A111 = A0 * sum100, A0 * sum111


def saturation_current(A, T):
    return A * T**2 * np.exp(-barrier * e / (kB * T))


def contact_resistance(A, T):
    return kB / (e * A * T) * np.exp(barrier * e / (kB * T))


# Contact resistance against the numerical slope of the diode law
dV = 1e-5
slope = saturation_current(A100, temperature) * (
    np.expm1(dV / kT) - np.expm1(-dV / kT)) / (2 * dV)
assert abs(slope * contact_resistance(A100, temperature) - 1) < 1e-6

# Depletion field at the contact, checked by integrating Poisson's equation
eps = eps_r * const.epsilon_0
Nc = 12 * np.sqrt(ml * mt**2) * (m0 * kB * temperature
                                / (2 * np.pi * hbar**2))**1.5
bending = barrier - kT * np.log(Nc / donors)             # eV
field = np.sqrt(2 * e * donors * (bending - kT) / eps)   # V/m
y_surface = bending / kT
debye = np.sqrt(eps * kT / (e * donors))


def reach_surface(x, y):
    return y[0] - y_surface


reach_surface.terminal = True
poisson = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 60),
                    [1e-3, 1e-3], events=reach_surface, rtol=1e-9, atol=1e-12)
field_numeric = poisson.y_events[0][0][1] * kT / debye
assert abs(field_numeric / field - 1) < 1e-4

# Image-force lowering and curvature of the barrier top
lowering = np.sqrt(e * field / (4 * np.pi * eps))        # eV
x_top = np.sqrt(e / (16 * np.pi * eps * field))          # m
curvature = 2 * field / x_top                            # eV/m^2


def image_energy(x_nm):
    x = x_nm * 1e-9
    return -e / (16 * np.pi * eps * x) - field * x


found = minimize_scalar(lambda x: -image_energy(x), bounds=(0.3, 30),
                        method="bounded", options={"xatol": 1e-8})
assert abs(found.fun / lowering - 1) < 1e-6
d_nm = 0.01
x_nm = x_top * 1e9
second = (image_energy(x_nm + d_nm) - 2 * image_energy(x_nm)
          + image_energy(x_nm - d_nm)) / (d_nm * 1e-9)**2
assert abs(-second / curvature - 1) < 1e-3


# Tunnelling and reflection at a parabolic top, averaged over valleys.
# Not a correction for the real contact: the image barrier is too steep beside
# the metal for a parabola, and reflection there can make the net effect a loss.
def top_factor(n):
    weighted = total = 0.0
    for m in valleys:
        normal_mass = m0 / np.sum(n**2 / m)
        x = hbar * np.sqrt(curvature * e / normal_mass) / (2 * kT * e)
        assert x < np.pi
        factor = x / np.sin(x)
        numeric = quad(lambda t: np.exp(-t - np.logaddexp(0, -np.pi * t / x)),
                       -60, 60, points=[0], limit=300)[0]
        assert abs(numeric / factor - 1) < 1e-6
        weighted += projected_mass(m, n) * factor
        total += projected_mass(m, n)
    return weighted / total


top100, top111 = top_factor(n100), top_factor(n111)

# Drift-diffusion through the depletion layer in series with emission.
# Formal estimate only: the mean free path implied by the mobility is several
# times the length over which the barrier falls by kT, so transport there is not
# diffusive, and the diffusion velocity comes out above the thermal speed.
v_emission = A100 * temperature**2 / (e * Nc)
width = eps * field / (e * donors)
path = quad(lambda x: np.exp(-(field * x - e * donors * x**2 / (2 * eps)) / kT),
            0, width, points=[width / 20, width / 5], limit=200)[0]
v_diffusion = mobility * kT / path
assert abs(v_diffusion / (mobility * field) - 1) < 0.06  # band curvature
diffusion_factor = 1 / (1 + v_emission / v_diffusion)

# Nonparabolic valleys: flux quadrature against 1 + 2 alpha kT
np_factor = 1 + 2 * alpha_np * kT
np_numeric = (outgoing_integral(valleys[0], n111, alpha=alpha_np * kT)
              / outgoing_integral(valleys[0], n111))
assert abs(np_numeric / np_factor - 1) < 1e-6

# Fermi statistics at the barrier top: fractional loss of emitted current
z = np.exp(-barrier / kT)
degeneracy_loss = z / 4
z_test = 0.01
fermi = quad(lambda x: np.log1p(z_test * np.exp(-x)), 0, 50)[0]
assert abs((1 - fermi / z_test) / (z_test / 4) - 1) < 0.01

# Sensitivity to the transverse mass
heavier = valley_masses(ml, 1.05 * mt)
shift100 = sum(projected_mass(m, n100) for m in heavier) / sum100 - 1
shift111 = sum(projected_mass(m, n111) for m in heavier) / sum111 - 1


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("longitudinal mass (rough)", ml, "m0", ".2f")
show("transverse mass (rough)", mt, "m0", ".2f")
show("temperature", temperature, "K", ".0f")
show("barrier (rough)", barrier, "eV", ".2f")
show("donor density", donors * 1e-6, "cm^-3", ".1e")
show("mobility (rough)", mobility * 1e4, "cm2/Vs", ".0f")
show("relative permittivity", eps_r, "", ".1f")
show("nonparabolicity (rough)", alpha_np, "1/eV", ".1f")
show("thermal energy kT", kT, "eV", ".5f")
show("(100) projected mass, each of 2 valleys", projected_mass(valleys[0], n100), "m0")
show("(100) projected mass, each of 4 valleys", projected_mass(valleys[2], n100), "m0")
show("(111) projected mass, each of 6 valleys", projected_mass(valleys[0], n111), "m0")
show("(100) sum = A*/A0", sum100)
show("(111) sum = A*/A0", sum111)
show("free-electron A0", A0 * 1e-4, "A/cm2K2", ".2f")
show("(100) Richardson constant", A100 * 1e-4, "A/cm2K2", ".1f")
show("(111) Richardson constant", A111 * 1e-4, "A/cm2K2", ".1f")
show("ratio (111)/(100)", A111 / A100)
show("barrier shift equal to that ratio", 1e3 * kT * np.log(A111 / A100), "meV", ".2f")
show("(111) wrong cross-section sum", section111)
show("wrong sum / right sum", section111 / sum111)
for name, A in (("(100)", A100), ("(111)", A111), ("free-electron", A0)):
    show(name + " saturation current",
         saturation_current(A, temperature) * 1e-4, "A/cm2", ".3e")
    show(name + " contact resistance",
         contact_resistance(A, temperature) * 1e4, "ohm cm2", ".1f")
show("(100) contact resistance at 400 K", contact_resistance(A100, 400.0) * 1e4,
     "ohm cm2", ".3f")
show("conduction-band density of states", Nc * 1e-6, "cm^-3", ".3e")
show("band bending", bending, "eV", ".3f")
show("surface field", field * 1e-8, "MV/cm", ".4f")
show("depletion width", width * 1e9, "nm", ".0f")
show("image-force lowering", lowering * 1e3, "meV", ".1f")
show("distance of barrier top from metal", x_top * 1e9, "nm", ".2f")
show("current factor from lowering", np.exp(lowering / kT), "", ".2f")
show("(100) factor for an ideal parabolic top only", top100, "", ".3f")
show("(111) factor for an ideal parabolic top only", top111, "", ".3f")
show("(100) emission velocity", v_emission * 100, "cm/s", ".2e")
show("formal diffusion velocity (above thermal speed)", v_diffusion * 100, "cm/s", ".2e")
show("(100) current factor if transport were diffusive", diffusion_factor, "", ".3f")
show("current factor from nonparabolicity", np_factor, "", ".3f")
show("fractional loss from Fermi statistics", degeneracy_loss, "", ".1e")
show("(100) change for 5% larger mt", 100 * shift100, "%", ".2f")
show("(111) change for 5% larger mt", 100 * shift111, "%", ".2f")
print("verified")
```

Output:

```
longitudinal mass (rough): 0.92 m0
transverse mass (rough): 0.19 m0
temperature: 300 K
barrier (rough): 0.65 eV
donor density: 1.0e+16 cm^-3
mobility (rough): 1200 cm2/Vs
relative permittivity: 11.7
nonparabolicity (rough): 0.5 1/eV
thermal energy kT: 0.02585 eV
(100) projected mass, each of 2 valleys: 0.1900 m0
(100) projected mass, each of 4 valleys: 0.4181 m0
(111) projected mass, each of 6 valleys: 0.3586 m0
(100) sum = A*/A0: 2.0524
(111) sum = A*/A0: 2.1514
free-electron A0: 120.17 A/cm2K2
(100) Richardson constant: 246.6 A/cm2K2
(111) Richardson constant: 258.5 A/cm2K2
ratio (111)/(100): 1.0482
barrier shift equal to that ratio: 1.22 meV
(111) wrong cross-section sum: 1.6611
wrong sum / right sum: 0.7721
(100) saturation current: 2.672e-04 A/cm2
(100) contact resistance: 96.8 ohm cm2
(111) saturation current: 2.801e-04 A/cm2
(111) contact resistance: 92.3 ohm cm2
free-electron saturation current: 1.302e-04 A/cm2
free-electron contact resistance: 198.6 ohm cm2
(100) contact resistance at 400 K: 0.135 ohm cm2
conduction-band density of states: 2.744e+19 cm^-3
band bending: 0.445 eV
surface field: 0.0360 MV/cm
depletion width: 233 nm
image-force lowering: 21.1 meV
distance of barrier top from metal: 2.92 nm
current factor from lowering: 2.26
(100) factor for an ideal parabolic top only: 1.055
(111) factor for an ideal parabolic top only: 1.047
(100) emission velocity: 5.05e+06 cm/s
formal diffusion velocity (above thermal speed): 4.18e+07 cm/s
(100) current factor if transport were diffusive: 0.892
current factor from nonparabolicity: 1.026
fractional loss from Fermi statistics: 3.0e-12
(100) change for 5% larger mt: 2.94 %
(111) change for 5% larger mt: 2.71 %
verified
```
